# Phonon drag in a metal line: the $T^3$ law and the $1/T$ tail

## Problem

A model metal for a wiring line on a cryogenic chip has an assumed electron density $n$ = 8 × 10²² cm⁻³ and an assumed ratio of atoms to conduction electrons $N/n$ = 1. Its electrons are free, with mass $m_e$ and charge $-e$. Its phonons follow the Debye model. Made-up readings of the thermopower $S$, all with current-free ends:

| $T$ (K) | $S$ (V/K) |
|---|---|
| 1 | -4.4 × 10⁻⁹ |
| 2 | -13.9 × 10⁻⁹ |
| 3 | -33.6 × 10⁻⁹ |

Above the Debye temperature $\theta$ the model has an assumed phonon-electron time $\tau_{pe}$ = 2 × 10⁻¹¹ s, independent of $T$. The time $\tau_{pp}$, for loss of phonon momentum to everything except the electrons, is assumed to be 10⁻¹² s at 400 K and to vary as $1/T$.

1. Derive the drag thermopower $S_g(T)$ and its two limits.
2. Separate diffusion from drag in the readings. Find $\theta$ and the temperature at which both parts are equal.
3. Compute $S_g$ at 400 K and 800 K, and compare with the $1/T$ tail.

## Conventions and premises

- Let $\mathcal E = E + \nabla\mu/e$, with $\mu$ the chemical potential. The thermopower is defined by $\mathcal E = S\,\nabla T$ at zero current.
- Three phonon branches share one speed $s$, so $\omega = sq$ up to $q_D$, with $q_D^3 = 6\pi^2N$ and $k_B\theta = \hbar s q_D$.
- Electron-phonon collisions are normal: the momentum $\hbar q$ lost by the phonons goes to the electrons. The times $\tau_{pe}$ and $\tau_{pp}$ are the same for all modes.
- The phonons relax against an electron gas without drift. Their force is shared equally among the electrons.
- At low temperature $\tau_{pe}\ll\tau_{pp}$, and the electrons scatter elastically.

## Solution 1: the drag formula

**Phonon distribution.** Let $n_0 = 1/(e^x-1)$ with $x=\hbar\omega/k_BT$. The steady, linearised Boltzmann equation for a mode with velocity $\mathbf v$ is

$$
\mathbf v\cdot\nabla T\,\frac{\partial n_0}{\partial T} = -\delta n\left(\frac1{\tau_{pp}}+\frac1{\tau_{pe}}\right).
$$

Define the share of phonon momentum that goes to the electrons,

$$
\alpha = \frac{1/\tau_{pe}}{1/\tau_{pp}+1/\tau_{pe}} = \frac{\tau_{pp}}{\tau_{pp}+\tau_{pe}} .
$$

Then $\delta n/\tau_{pe} = -\alpha\,\mathbf v\cdot\nabla T\,\partial n_0/\partial T$.

**Force on the electrons.** Per unit volume the electrons receive

$$
\mathbf F = 3\int\frac{d^3q}{(2\pi)^3}\,\hbar\mathbf q\,\frac{\delta n}{\tau_{pe}} .
$$

Since $\mathbf q\parallel\mathbf v$ and $qs=\omega$, the angular average of $\cos^2$ gives $1/3$:

$$
\mathbf F = -\frac{\alpha}{3}\,C\,\nabla T,\qquad
C = 3\int_0^{q_D}\frac{q^2dq}{2\pi^2}\,\hbar\omega\,\frac{\partial n_0}{\partial T}.
$$

Here $C$ is the phonon heat capacity per volume.

**Debye integral.** Use

$$
\frac{\partial n_0}{\partial T}=\frac{x}{T}\,\frac{e^x}{(e^x-1)^2}=\frac{x}{T}\,\frac{1}{4\sinh^2(x/2)},\qquad q = \frac{k_BT}{\hbar s}\,x .
$$

With $(k_BT/\hbar s)^3 = 6\pi^2N(T/\theta)^3$ this becomes

$$
C = 9Nk_B\left(\frac T\theta\right)^3J_4\!\left(\frac\theta T\right),\qquad
J_4(y)=\int_0^y\frac{x^4\,dx}{4\sinh^2(x/2)} .
$$

**Zero current.** The phonon force per electron is $\mathbf F/n$. The total force $-e\mathcal E+\mathbf F/n$ is that of a field $\mathcal E-\mathbf F/(ne)$. Let $S_d$ be the thermopower without drag. Then

$$
\mathbf J = \sigma\left(\mathcal E-\frac{\mathbf F}{ne}-S_d\nabla T\right)=0
\;\Rightarrow\; S=S_d+S_g,\qquad S_g=-\frac{\alpha C}{3ne}.
$$

Insert $C$:

$$
\boxed{S_g=-3\alpha\,\frac{k_B}{e}\,\frac Nn\left(\frac T\theta\right)^3J_4\!\left(\frac\theta T\right)}
$$

Units: $C/(ne)$ is (J K⁻¹ m⁻³)/(C m⁻³) = V/K. The scale is $k_B/e$ = 8.62 × 10⁻⁵ V/K.

**Low temperature.** For $\tau_{pe}\ll\tau_{pp}$, $\alpha\to1$. For $T\ll\theta$, $J_4\to J_4(\infty)=4\pi^4/15$. Hence

$$
S_g\to-\frac{4\pi^4}{5}\,\frac{k_B}{e}\,\frac Nn\left(\frac T\theta\right)^3 .
$$

**High temperature.** For small $x$, $x^2/[4\sinh^2(x/2)] = 1-x^2/12+\dots$, so

$$
3\left(\frac T\theta\right)^3J_4 = 1-\frac1{20}\left(\frac\theta T\right)^2+\dots
$$

Since $\tau_{pp}\propto1/T$ and $\tau_{pe}$ is constant, $\alpha\to\tau_{pp}/\tau_{pe}$ as $T$ grows. Hence

$$
S_g\to-\frac{k_B}{e}\,\frac Nn\,\frac{\tau_{pp}}{\tau_{pe}}\;\propto\;\frac1T .
$$

The heat capacity has saturated, and the falling share $\alpha$ sets the slope. If $\alpha$ is continuous in $T$, $|S_g|$ has a maximum between the two regimes, because it vanishes at both ends.

## Solution 2: the readings up to 3 K

**Diffusion part.** Let $\sigma(\varepsilon)$ be the conductivity at electron energy $\varepsilon$, and $f$ the Fermi function. For elastic scattering without drag,

$$
\mathbf J=\int d\varepsilon\,\sigma(\varepsilon)\left(-\frac{\partial f}{\partial\varepsilon}\right)\left[\mathcal E+\frac{\varepsilon-\mu}{eT}\nabla T\right].
$$

Set $\mathbf J=0$ and expand $\sigma$ to first order about the Fermi energy $\varepsilon_F$. With $\int(\varepsilon-\mu)^2(-\partial f/\partial\varepsilon)\,d\varepsilon=\pi^2(k_BT)^2/3$,

$$
S_d=-\frac{\pi^2k_B^2T}{3e\,\varepsilon_F}\,\xi,\qquad \xi=\left.\frac{d\ln\sigma}{d\ln\varepsilon}\right|_{\varepsilon_F}.
$$

**Straight line.** The sum of both parts at low temperature gives

$$
\frac ST=a+bT^2,\qquad a=-\frac{\pi^2k_B^2\xi}{3e\varepsilon_F},\qquad b=-\frac{4\pi^4}{5}\,\frac{k_B}{e}\,\frac Nn\,\frac1{\theta^3}.
$$

The intercept is diffusion and the slope is drag. Label the readings 1, 2, 3 in order of temperature. From the first and last,

$$
b=\frac{S_3/T_3-S_1/T_1}{T_3^2-T_1^2},\qquad a=\frac{S_1}{T_1}-bT_1^2 .
$$

- $S_1/T_1$ = −4.40 × 10⁻⁹ V/K² and $S_3/T_3$ = −1.12 × 10⁻⁸ V/K².
- $b$ = −8.50 × 10⁻¹⁰ V/K⁴.
- $a$ = −3.55 × 10⁻⁹ V/K².

The middle reading was not used. The line predicts $aT_2+bT_2^3$ = −1.39 × 10⁻⁸ V/K there, which agrees with the table.

**Debye temperature.** Solve the slope for $\theta$:

$$
\theta=\left[\frac{4\pi^4}{5}\,\frac{k_B}{e\,|b|}\,\frac Nn\right]^{1/3}.
$$

The bracket has the unit (V/K)/(V/K⁴) = K³. The result is $\theta$ = 199 K for the model metal. It rests on $\alpha=1$: for a constant $\alpha$ below 1 the slope fixes $\alpha N/(n\theta^3)$, and $\theta$ scales as $\alpha^{1/3}$.

Check of the low-temperature limit at the warmest reading: $\theta/T_3$ = 66.4, where $J_4$ = 25.9758. The limiting value $4\pi^4/15$ is 25.9758.

**Energy exponent.** The free-electron Fermi energy is

$$
\varepsilon_F=\frac{\hbar^2(3\pi^2n)^{2/3}}{2m_e},
$$

which gives 6.77 eV. Then $\xi=3e\varepsilon_F|a|/(\pi^2k_B^2)$ = 0.984. For comparison, free electrons have $\sigma\propto\varepsilon^{3/2}\tau$. A mean free path independent of energy means $\tau\propto\varepsilon^{-1/2}$, hence $\xi=1$. The intercept lies within a twentieth of that case.

**Separated parts.**

| $T$ (K) | $S_d=aT$ (V/K) | $S_g=bT^3$ (V/K) |
|---|---|---|
| 1 | −3.55 × 10⁻⁹ | −8.50 × 10⁻¹⁰ |
| 2 | −7.10 × 10⁻⁹ | −6.80 × 10⁻⁹ |
| 3 | −1.06 × 10⁻⁸ | −2.30 × 10⁻⁸ |

**Crossover.** $S_g/S_d=(b/a)T^2$ equals 1 at

$$
T_\times=\sqrt{a/b},
$$

which is 2.04 K. Below $T_\times$ diffusion is larger; above it, within the low-temperature regime, drag is larger.

## Solution 3: the tail above $\theta$

Both temperatures lie above the $\theta$ just found. Let $r=\tau_{pp}/\tau_{pe}$, so that $\alpha=r/(1+r)$.

- At 400 K: $r$ = 0.0500 and $\alpha$ = 0.0476. The Debye factor $3(T/\theta)^3J_4$ is 0.9877.
- At 800 K: $r$ = 0.0250 and $\alpha$ = 0.0244. The Debye factor is 0.9969.

| $T$ (K) | $S_g$, full formula (V/K) | tail $-(k_B/e)(N/n)r$ (V/K) |
|---|---|---|
| 400 | −4.05 × 10⁻⁶ | −4.31 × 10⁻⁶ |
| 800 | −2.10 × 10⁻⁶ | −2.15 × 10⁻⁶ |

The full magnitude is below the tail for two reasons: $\alpha<r$, and the Debye factor is below 1 because $\sinh(x/2)>x/2$. The shortfall, relative to the tail, is 5.9 % at 400 K and 2.7 % at 800 K. Doubling $T$ halves the tail.

## Result

- Low $T$, $\alpha=1$: $S_g\propto-T^3$. A plot of $S/T$ against $T^2$ has diffusion as intercept and drag as slope.
- High $T$, $\tau_{pp}\propto1/T$ and constant $\tau_{pe}$: $S_g\propto-1/T$.
- Model line: $\theta$ = 199 K and $T_\times$ = 2.04 K.